# Born effective charge of GaAs from its optical phonon splitting: test program

```python
"""Born effective charge from the splitting of optical phonons.

Result under test, for a cubic crystal with two atoms per primitive cell:
    |Z| e = sqrt(eps0 * eps_inf * mu * V * (w_LO^2 - w_TO^2))
Z: Born charge number (cell dipole per displacement at zero macroscopic field)
eps_inf: clamped-ion relative permittivity; mu: reduced mass
V: primitive-cell volume; w_LO, w_TO: long-wave angular frequencies.
The test lattice uses Gaussian units with cube edge 1, so eps0 -> 1/(4 pi).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

# ---------- Microscopic test: zincblende lattice of polarizable ions ----------
cell = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
cell_volume = abs(np.linalg.det(cell))
recip = 2 * np.pi * np.linalg.inv(cell).T
indices = np.array(list(itertools.product(range(-5, 6), repeat=3)))
lattice_points = indices @ cell
recip_points = indices @ recip
sites = np.array([[0, 0, 0], [0.25, 0.25, 0.25]])
bonds = 0.25 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
unit = np.eye(3)


def field_tensor(q, eta=4.0):
    """Ewald sum: site fields = tensor @ site dipoles.

    At q = 0 the term of zero wavevector is dropped, which sets the
    macroscopic field to zero."""
    tensor = np.zeros((6, 6), complex)
    for s in range(2):
        for t in range(2):
            sep = sites[s] - sites[t]
            k = recip_points + q
            k2 = np.sum(k**2, axis=1)
            use = k2 > 1e-14
            weight = (np.exp(-k2[use] / (4 * eta**2)) / k2[use]
                      * np.exp(1j * recip_points[use] @ sep))
            block = -4 * np.pi / cell_volume * np.einsum(
                'n,ni,nj->ij', weight, k[use], k[use])
            r = sep - lattice_points
            dist = np.linalg.norm(r, axis=1)
            r, dist = r[dist > 1e-9], dist[dist > 1e-9]
            phase = np.exp(-1j * r @ q)
            gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * dist)**2)
            b = erfc(eta * dist) / dist**3 + gauss / dist**2
            c = (3 * erfc(eta * dist) / dist**5
                 + gauss * (2 * eta**2 + 3 / dist**2) / dist**2)
            block = block + np.einsum('n,ni,nj->ij', c * phase, r, r)
            block = block - np.sum(b * phase) * unit
            if s == t:
                block = block + 4 * eta**3 / (3 * np.sqrt(np.pi)) * unit
            tensor[3*s:3*s+3, 3*t:3*t+3] = block
    return tensor


def spring_matrix(q, stiffness=50.0):
    link = -stiffness * np.sum(np.exp(1j * bonds @ q))
    return np.kron(np.array([[4 * stiffness, link],
                             [np.conj(link), 4 * stiffness]]), unit)


ion_charge = 0.5
charges = np.diag(np.repeat([ion_charge, -ion_charge], 3))
inv_polarizability = np.diag(np.repeat([1 / 0.015, 1 / 0.030], 3))
model_masses = np.array([1.0, 2.0])
model_mu = np.prod(model_masses) / np.sum(model_masses)
mass_root = np.sqrt(np.repeat(model_masses, 3))

# Responses from their definitions, at controlled macroscopic field
t0 = field_tensor(np.zeros(3)).real
unit_field = np.array([1.0, 0, 0, 1.0, 0, 0])
induced = np.linalg.solve(inv_polarizability - t0, unit_field)
model_eps_inf = 1 + 4 * np.pi * (induced[0] + induced[3]) / cell_volume
born_defined = []
for moved in (0, 3):
    shift = np.zeros(6)
    shift[moved] = 1.0
    induced = np.linalg.solve(inv_polarizability - t0, t0 @ charges @ shift)
    total = charges @ shift + induced
    born_defined.append(total[0] + total[3])
assert abs(sum(born_defined)) < 1e-8
assert np.isclose(born_defined[0], ion_charge * (model_eps_inf + 2) / 3,
                  rtol=1e-8)

# Static response with ions free to move
s0 = spring_matrix(np.zeros(3)).real
system = np.block([[s0 - charges @ t0 @ charges, -charges @ t0],
                   [-t0 @ charges, inv_polarizability - t0]])
drive = np.concatenate([charges @ unit_field, unit_field])
answer = np.linalg.lstsq(system, drive, rcond=1e-9)[0]
dipoles = charges @ answer[:6] + answer[6:]
model_eps_static = 1 + 4 * np.pi * (dipoles[0] + dipoles[3]) / cell_volume

# Frequencies by diagonalization at small wavevector, several directions
born_inferred = []
for direction in ([1, 0, 0], [1, 1, 1], [1, 2, 3]):
    q = 2e-4 * np.pi * np.array(direction) / np.linalg.norm(direction)
    t = field_tensor(q)
    electronic = t @ np.linalg.solve(inv_polarizability - t, t)
    force = spring_matrix(q) - charges @ (t + electronic) @ charges
    squares = np.linalg.eigvalsh(force / np.outer(mass_root, mass_root))
    to2, lo2 = np.mean(squares[3:5]), squares[5]
    assert abs(squares[4] - squares[3]) < 1e-4 * (lo2 - to2)
    born_inferred.append(np.sqrt(model_eps_inf * model_mu * cell_volume
                                 * (lo2 - to2) / (4 * np.pi)))
    assert np.isclose(model_eps_static, model_eps_inf * lo2 / to2, rtol=1e-4)
assert np.allclose(born_inferred, abs(born_defined[0]), rtol=1e-4)

# ---------- Worked example: GaAs ----------
nu_to, nu_lo = 268.0, 292.0          # cm^-1
eps_inf = 10.9
edge = 5.65                        # angstrom, rough lattice constant
mass_ga, mass_as = 69.72, 74.92      # atomic mass units
volume = edge**3 / 4                # cubic angstrom
mu_u = mass_ga * mass_as / (mass_ga + mass_as)
mu = mu_u * const.atomic_mass
to_angular = 2 * np.pi * const.c * 100


def born_charge(to=nu_to, lo=nu_lo, eps=eps_inf, vol=volume):
    split = to_angular**2 * (lo**2 - to**2)
    return np.sqrt(const.epsilon_0 * eps * mu * vol * 1e-30 * split) / const.e


z = born_charge()
assert abs(z - 2.2) < 0.05
eps_static = eps_inf * (nu_lo / nu_to)**2
k_to = mu * (to_angular * nu_to)**2
k_lo = mu * (to_angular * nu_lo)**2
polarization = z * const.e * 1e-12 / (volume * 1e-30)
lo_field = polarization / (const.epsilon_0 * eps_inf)

# Error propagation, linear formula against random sampling
gap2 = nu_lo**2 - nu_to**2
sigma_nu, sigma_eps = 0.5, 0.1
linear_error = np.sqrt((nu_lo * sigma_nu / gap2)**2
                       + (nu_to * sigma_nu / gap2)**2
                       + (sigma_eps / (2 * eps_inf))**2)
rng = np.random.default_rng(1)
noise = rng.normal(size=(3, 200000))
sample = born_charge(nu_to + sigma_nu * noise[0], nu_lo + sigma_nu * noise[1],
                     eps_inf + sigma_eps * noise[2])
sampled_error = np.std(sample) / z
assert abs(sampled_error / linear_error - 1) < 0.02


def percent(value):
    return 100 * (value / z - 1)


# Free carriers: upper zero of the dielectric function
carrier_mass = 0.067 * const.m_e     # rough conduction-band mass
carrier_rows = []
for density in (1e15, 1e16, 1e17):   # cm^-3
    plasma = np.sqrt(density * 1e6 * const.e**2 / (
        const.epsilon_0 * eps_inf * carrier_mass)) / to_angular
    upper = brentq(lambda w: 1 + gap2 / (nu_to**2 - w**2) - (plasma / w)**2,
                   nu_lo, 2 * nu_lo + plasma, xtol=1e-11)
    coupling = plasma * np.sqrt(gap2)
    modes = np.linalg.eigvalsh([[nu_lo**2, coupling], [coupling, plasma**2]])
    assert np.isclose(upper, np.sqrt(modes[1]), rtol=1e-9)
    carrier_rows.append((density, plasma, upper, percent(born_charge(lo=upper))))

# Retardation and finite wavevector in Raman backscattering
laser_nm = 1064.0
q_over_2pi = 2 * np.sqrt(eps_inf) / (laser_nm * 1e-7)   # cm^-1
polariton = brentq(lambda w: eps_inf * (nu_lo**2 - w**2) * w**2
                   - q_over_2pi**2 * (nu_to**2 - w**2),
                   0.9 * nu_to, nu_to, xtol=1e-11)
retardation_shift = nu_to - polariton
assert np.isclose(retardation_shift,
                  eps_inf * gap2 * nu_to / (2 * q_over_2pi**2), rtol=1e-2)
zone_fraction = q_over_2pi * edge * 1e-8
temperature = 300.0
thermal_speed2 = const.k * temperature / carrier_mass
plasmon_dispersion = (3 * (2 * np.pi * q_over_2pi * 100)**2 * thermal_speed2
                      / (to_angular * nu_lo)**2)

# Damping: real part of the complex longitudinal frequency
damping = 2.5                        # cm^-1, rough line width
damped_lo = max(np.roots([1, 1j * damping, -nu_lo**2]).real)

print("TEST LATTICE (dimensionless, cube edge 1)")
print(f"ion charge {ion_charge:.2f}, eps_inf {model_eps_inf:.4f}")
print(f"Born charge from its definition: {born_defined[0]:.5f}")
print("Born charge from frequencies, q along 100, 111, 123:",
      " ".join(f"{value:.5f}" for value in born_inferred))
print(f"static permittivity from response: {model_eps_static:.4f}")
print(f"static permittivity from frequencies: {model_eps_inf*lo2/to2:.4f}")
print("GaAs INPUTS")
print(f"TO {nu_to:.0f} cm^-1, LO {nu_lo:.0f} cm^-1, eps_inf {eps_inf:.1f}")
print(f"lattice constant (rough) {edge:.2f} angstrom")
print(f"masses Ga {mass_ga:.2f} u, As {mass_as:.2f} u")
print("GaAs RESULTS")
print(f"primitive-cell volume {volume:.2f} angstrom^3")
print(f"reduced mass {mu_u:.3f} u = {mu:.4e} kg")
print(f"angular frequency TO {to_angular*nu_to:.4e} rad/s")
print(f"angular frequency LO {to_angular*nu_lo:.4e} rad/s")
print(f"difference of squared wavenumbers {gap2:.0f} cm^-2")
print(f"difference of squared frequencies {to_angular**2*gap2:.4e} s^-2")
print(f"force constants TO {k_to:.1f}, LO {k_lo:.1f} N/m")
print(f"force-constant difference {k_lo-k_to:.2f} N/m")
print(f"Born charge |Z| {z:.3f} e = {z*const.e:.3e} C")
print(f"with conventional cube volume (mistake) {born_charge(vol=edge**3):.3f} e")
print(f"with eps_inf omitted (screened charge) {born_charge(eps=1.0):.3f} e")
print(f"local-field charge 3Z/(eps_inf+2) {3*z/(eps_inf+2):.3f} e")
print(f"static permittivity {eps_static:.2f}")
print(f"polarization for 1 pm at zero field {polarization*100:.3f} uC/cm^2")
print(f"longitudinal field for 1 pm {lo_field*1e-8:.3f} MV/cm")
print("CHANGE OF INFERRED Z")
print(f"LO +1 cm^-1: {percent(born_charge(lo=nu_lo+1)):+.2f} %")
print(f"TO +1 cm^-1: {percent(born_charge(to=nu_to+1)):+.2f} %")
print(f"both +1 cm^-1: {percent(born_charge(nu_to+1, nu_lo+1)):+.2f} %")
print(f"eps_inf +1 %: {percent(born_charge(eps=1.01*eps_inf)):+.2f} %")
print(f"volume +1 %: {percent(born_charge(vol=1.01*volume)):+.2f} %")
print(f"assumed errors: {sigma_nu:.1f} cm^-1 per line, {sigma_eps:.1f} in eps_inf")
print(f"combined error: linear {100*linear_error:.2f} %, "
      f"sampled {100*sampled_error:.2f} %, i.e. {z*linear_error:.3f} e")
print("NEGLECTED EFFECTS")
print(f"carrier mass (rough) {carrier_mass/const.m_e:.3f} electron masses")
for density, plasma, upper, bias in carrier_rows:
    print(f"n {density:.0e} cm^-3: plasma {plasma:.1f} cm^-1, "
          f"upper mode {upper:.2f} cm^-1, Z bias {bias:+.2f} %")
print(f"Raman laser {laser_nm:.0f} nm: q/(2 pi) {q_over_2pi:.3e} cm^-1")
print(f"q as fraction of 2 pi/a: {zone_fraction:.2e}")
print(f"retardation lowers TO by {retardation_shift:.4f} cm^-1")
print(f"thermal plasmon term 3 q^2 v^2/w_LO^2 at {temperature:.0f} K: "
      f"{plasmon_dispersion:.3f}")
print(f"damping {damping:.1f} cm^-1 lowers LO by {nu_lo-damped_lo:.4f} cm^-1")
print("PASS")
```

Printed output:

```
TEST LATTICE (dimensionless, cube edge 1)
ion charge 0.50, eps_inf 10.1942
Born charge from its definition: 2.03237
Born charge from frequencies, q along 100, 111, 123: 2.03237 2.03237 2.03237
static permittivity from response: 11.3290
static permittivity from frequencies: 11.3290
GaAs INPUTS
TO 268 cm^-1, LO 292 cm^-1, eps_inf 10.9
lattice constant (rough) 5.65 angstrom
masses Ga 69.72 u, As 74.92 u
GaAs RESULTS
primitive-cell volume 45.09 angstrom^3
reduced mass 36.113 u = 5.9967e-26 kg
angular frequency TO 5.0482e+13 rad/s
angular frequency LO 5.5003e+13 rad/s
difference of squared wavenumbers 13440 cm^-2
difference of squared frequencies 4.7687e+26 s^-2
force constants TO 152.8, LO 181.4 N/m
force-constant difference 28.60 N/m
Born charge |Z| 2.202 e = 3.528e-19 C
with conventional cube volume (mistake) 4.404 e
with eps_inf omitted (screened charge) 0.667 e
local-field charge 3Z/(eps_inf+2) 0.512 e
static permittivity 12.94
polarization for 1 pm at zero field 0.782 uC/cm^2
longitudinal field for 1 pm 0.811 MV/cm
CHANGE OF INFERRED Z
LO +1 cm^-1: +2.15 %
TO +1 cm^-1: -2.02 %
both +1 cm^-1: +0.18 %
eps_inf +1 %: +0.50 %
volume +1 %: +0.50 %
assumed errors: 0.5 cm^-1 per line, 0.1 in eps_inf
combined error: linear 1.54 %, sampled 1.54 %, i.e. 0.034 e
NEGLECTED EFFECTS
carrier mass (rough) 0.067 electron masses
n 1e+15 cm^-3: plasma 11.1 cm^-1, upper mode 292.03 cm^-1, Z bias +0.07 %
n 1e+16 cm^-3: plasma 35.0 cm^-1, upper mode 292.34 cm^-1, Z bias +0.73 %
n 1e+17 cm^-3: plasma 110.8 cm^-1, upper mode 295.74 cm^-1, Z bias +7.86 %
Raman laser 1064 nm: q/(2 pi) 6.206e+04 cm^-1
q as fraction of 2 pi/a: 3.51e-03
retardation lowers TO by 0.0051 cm^-1
thermal plasmon term 3 q^2 v^2/w_LO^2 at 300 K: 0.102
damping 2.5 cm^-1 lowers LO by 0.0027 cm^-1
PASS
```
